**Lowest Si(001)/HfO2 interface free energy within the precipitation window**

The program evaluates $\gamma(\mu)=\min_i(F_i-n_i\mu)/A$, where $\mu$ is the oxygen chemical potential, $n_i$ the oxygen excess, $F_i$ the excess free energy of termination $i$ and $A$ the cell area. Energies come from explicit slab sums in a bond model with round parameters, and bulk data are rough values near 1000 K. It asserts that the symmetry classes agree with Burnside counting, that sampled excess energies do not depend on film thickness, and that the convex hull matches direct minimisation over all 256 occupations on a grid of $\mu$. Linear programmes confirm the precipitation bounds and, for trial silicide energies on either side of closure, that the window is open when silicon and HfO2 do not react. A closed-system minimisation at three oxygen contents reproduces $\mu$, $A\gamma$ and the expected precipitate. The output gives a window from −4.10 to −3.90 eV, in which terminations with six and eight oxygen atoms cross at −3.95 eV with $\gamma$ about 1.0 J/m². It also shows that removing the dimer energy leaves the eight-atom termination alone, and that full coherent strain closes the window.

## Program and output

```python
"""Lowest interface free energy of Si(001)/HfO2 against oxygen potential.

Result under test: with bulk Si and bulk HfO2 present,
    gamma(mu) = min_i (F_i - n_i*mu)/A,
valid only where no further bulk phase precipitates.
  mu   oxygen chemical potential from half O2 at 1000 K and 1 bar (eV)
  n_i  oxygen excess N_O - 2 N_Hf of termination i per cell
  F_i  excess free energy per cell (eV);  A  cell area (nm^2)
  g    formation free energy of HfO2 (eV per formula unit)
The 2x2 cell has 8 oxygen sites in the interface plane. In-plane
positions use u = x+y, v = x-y (modulo 4), x and y in half oxide
lattice constants. Sites with even u, v bridge silicon dangling bonds.
Bond parameters are round model values; bulk data are rough.
"""
from itertools import combinations
import numpy as np
from scipy.optimize import linprog
from scipy.special import logsumexp
from scipy.constants import k, e, bar, torr

T = 1000.0
kT = k * T / e
A_SI, A_OX = 0.543, 0.51            # rough lattice constants, nm
AREA = 4 * A_SI**2 / 2
MODEL = dict(hfo=1.4, oo=0.2, sio_bridge=1.9, sio_other=1.0,
             cut=1.2, dimer=1.6, align=0.05, pair=0.5)
G_OX = -8 * MODEL["hfo"] + 6 * MODEL["oo"]
# competing phases: (Si, Hf, O, formation free energy in eV)
PHASES = {"Si": (1, 0, 0, 0.0), "Hf": (0, 1, 0, 0.0),
          "O2": (0, 0, 2, 0.0), "SiO2": (1, 0, 2, -7.6),
          "HfSiO4": (1, 1, 4, -17.8), "HfSi2": (2, 1, 0, -1.8),
          "HfSi": (1, 1, 0, -1.5)}

SITES = [(u, v) for u in range(4) for v in range(4) if (u - v) % 2 == 0]
BRIDGE = frozenset(s for s in SITES if s[0] % 2 == 0)
FULL = frozenset(SITES)
CONFIGS = [frozenset(c) for m in range(9) for c in combinations(SITES, m)]


def cations(layer):
    return [(u, v) for u in range(4) for v in range(4)
            if (u - v) % 2 == 1 and u % 2 == (layer + 1) % 2]


def around(c):
    u, v = c
    return [((u + 1) % 4, v), ((u - 1) % 4, v),
            (u, (v + 1) % 4), (u, (v - 1) % 4)]


def electron_energy(occ, pairs, par):
    """Best set of dimers; no silicon atom may belong to two dimers."""
    vacant = sorted(BRIDGE - occ)
    best = par["pair"] * pairs
    for r in range(1, len(vacant) + 1):
        for ds in combinations(vacant, r):
            si = [(u, (v + s) % 4) for u, v in ds for s in (1, -1)]
            if len(set(si)) < len(si) or r > pairs:
                continue
            contacts = sum(((u + 2) % 4, v) in ds for u, v in ds)
            en = (-par["dimer"] * r - par["align"] * contacts
                  + par["pair"] * (pairs - r))
            best = min(best, en)
    return best


def film_energy(occ, layers, par=MODEL, silicon=True):
    """Explicit bond sum for a film with a half-filled top oxygen plane."""
    planes = [occ] + [FULL] * (layers - 1) + [BRIDGE]
    en = 0.0
    for l in range(layers):
        for c in cations(l):
            for pl in (planes[l], planes[l + 1]):
                en -= par["hfo"] * sum(s in pl for s in around(c))
    for i, pl in enumerate(planes):
        for u, v in pl:
            en += par["oo"] * (((u + 1) % 4, (v + 1) % 4) in pl)
            en += par["oo"] * (((u + 1) % 4, (v - 1) % 4) in pl)
            if i < layers:
                en += par["oo"] * ((u, v) in planes[i + 1])
    if silicon:
        top_si = cations(-1)
        for c in top_si:
            en += 2 * par["cut"]
            for s in around(c):
                if s in occ:
                    key = "sio_bridge" if s in BRIDGE else "sio_other"
                    en -= par[key]
        n_o = sum(len(pl) for pl in planes)
        n_hf = 4 * layers
        pairs = (4 * n_hf + 2 * len(top_si) - 2 * n_o) // 2
        en += electron_energy(occ, pairs, par)
    return en


def back_surface(layers=3):
    free = film_energy(BRIDGE, layers, silicon=False)
    return (free - 4 * layers * G_OX) / 2


BACK = back_surface()


def excess_energy(occ, layers=2, par=MODEL):
    return film_energy(occ, layers, par) - 4 * layers * G_OX - BACK


def lower_hull(points):
    hull = []
    for p in sorted(points):
        while len(hull) > 1:
            (x0, y0), (x1, y1) = hull[-2:]
            if (y1 - y0) * (p[0] - x1) < (p[1] - y1) * (x1 - x0) - 1e-9:
                break
            hull.pop()
        hull.append(p)
    return hull


def stable_ranges(par=MODEL):
    best = {}
    for c in CONFIGS:
        n = len(c) - 4
        best[n] = min(best.get(n, np.inf), excess_energy(c, par=par))
    hull = lower_hull(list(best.items()))
    cross = [(b[1] - a[1]) / (b[0] - a[0]) for a, b in zip(hull, hull[1:])]
    edges = [-np.inf] + cross + [np.inf]
    return best, [(p[0], p[1], lo, hi)
                  for p, lo, hi in zip(hull, edges, edges[1:])]


def window(phases, g):
    lo, hi = (-np.inf, ""), (np.inf, "")
    for name, (_, hf, ox, gf) in phases.items():
        coef, rhs = ox - 2 * hf, gf - hf * g
        if coef > 0:
            hi = min(hi, (rhs / coef, name))
        elif coef < 0:
            lo = max(lo, (rhs / coef, name))
        else:
            assert rhs > -1e-9
    return lo, hi


def clip(ranges, lo, hi):
    return [(n, f, max(a, lo), min(b, hi)) for n, f, a, b in ranges
            if min(b, hi) - max(a, lo) > 1e-9]


# --- enumeration: explicit orbits against Burnside counting
OPS = [lambda s, a=a, b=b, p=p, q=q: ((p * s[0] + a) % 4, (q * s[1] + b) % 4)
       for a in (0, 2) for b in (0, 2) for p in (1, -1) for q in (1, -1)]
energies = np.array([excess_energy(c) for c in CONFIGS])
excess = np.array([len(c) - 4 for c in CONFIGS])
lookup = dict(zip(CONFIGS, energies))
orbits = set()
for c in CONFIGS:
    images = [frozenset(op(s) for s in c) for op in OPS]
    assert max(abs(lookup[i] - lookup[c]) for i in images) < 1e-9
    orbits.add(min(tuple(sorted(i)) for i in images))
orbit_count = [sum(len(o) == m for o in orbits) for m in range(9)]
burnside = np.zeros(9)
for op in OPS:
    poly, seen = np.array([1.0]), set()
    for s in SITES:
        length = 0
        while s not in seen:
            seen.add(s)
            s = op(s)
            length += 1
        if length:
            factor = np.zeros(length + 1)
            factor[0] = factor[-1] = 1
            poly = np.convolve(poly, factor)
    burnside += poly / len(OPS)
assert np.allclose(burnside, orbit_count)

# --- bulk reference and thickness independence from explicit slabs
step = film_energy(FULL, 5) - film_energy(FULL, 4)
assert abs(step - 4 * G_OX) < 1e-9
assert abs(back_surface(3) - back_surface(5)) < 1e-9
for c in CONFIGS[::5]:
    assert abs(excess_energy(c, 2) - excess_energy(c, 5)) < 1e-9

# --- hull against direct minimisation over every occupation
best, ranges = stable_ranges()
for mu in np.linspace(-7.5, 0, 601):
    direct = np.min(energies - excess * mu)
    assert abs(direct - min(f - n * mu for n, f, _, _ in ranges)) < 1e-9
for n, f, a, b in ranges:
    mid = (max(a, -8.0) + min(b, 0.0)) / 2
    assert excess[np.argmin(energies - excess * mid)] == n

# --- precipitation window against a linear programme in all potentials
(lo, lo_name), (hi, hi_name) = window(PHASES, G_OX)
rows = np.array([p[:3] for p in PHASES.values()], float)
gfs = np.array([p[3] for p in PHASES.values()])
for sign, bound in ((1, lo), (-1, hi)):
    r = linprog([0, 0, sign], A_ub=rows, b_ub=gfs,
                A_eq=[[1, 0, 0], [0, 1, 2]], b_eq=[0, G_OX],
                bounds=[(None, None)] * 3, method="highs")
    assert r.status == 0 and abs(r.x[2] - bound) < 1e-7


def bulk_minimum(phases):
    """Lowest free energy of 50 Si + 50 HfO2 when all phases may form."""
    cols = [p for p in phases.values()] + [(0, 1, 2, G_OX)]
    mat = np.array([p[:3] for p in cols], float).T
    r = linprog([p[3] for p in cols], A_eq=mat, b_eq=[50, 50, 100],
                method="highs")
    assert r.status == 0
    return r.fun


closing = 2 * G_OX - PHASES["HfSiO4"][3]      # silicide value at closure
for shift in (0.05, -0.05):
    trial = dict(PHASES, HfSi2=(2, 1, 0, closing + shift))
    w = window(trial, G_OX)
    is_open = w[1][0] > w[0][0]
    reacts = bulk_minimum(trial) < 50 * G_OX - 1e-6
    assert is_open == (shift > 0) and reacts == (shift < 0)
assert abs(bulk_minimum(PHASES) - 50 * G_OX) < 1e-7

# --- closed system: multipliers must reproduce mu and A*gamma
inside = clip(ranges, lo, hi)
assert len(inside) == 2
mu_x = inside[0][3]


def closed_system(extra_oxygen):
    cols = list(PHASES.values()) + [(0, 1, 2, G_OX)]
    mat = np.zeros((4, len(cols) + len(CONFIGS)))
    mat[:3, :len(cols)] = np.array([p[:3] for p in cols], float).T
    mat[2, len(cols):] = excess
    mat[3, len(cols):] = 1
    cost = np.concatenate([[p[3] for p in cols], energies])
    r = linprog(cost, A_eq=mat, b_eq=[50, 50, 100 + extra_oxygen, 1],
                method="highs")
    assert r.status == 0
    amount = dict(zip(PHASES, r.x))
    return r.eqlin.marginals[2], r.eqlin.marginals[3], amount


n_low, n_high = inside[0][0], inside[1][0]
closed = []
for extra, mu_expected, new in ((n_low - 1, lo, lo_name),
                                ((n_low + n_high) / 2, mu_x, None),
                                (n_high + 1, hi, hi_name)):
    mu, area_cost, amount = closed_system(extra)
    assert abs(mu - mu_expected) < 1e-6
    assert abs(area_cost - np.min(energies - excess * mu)) < 1e-6
    for name, x in amount.items():
        if name != "Si":
            assert (x > 1e-6) == (name == new)
    closed.append((extra, mu, new or "none", amount.get(new, 0.0)))

# --- dimers are what keeps the oxygen-poorer termination in the window
no_dimer = clip(stable_ranges(dict(MODEL, dimer=0.0, align=0.0))[1], lo, hi)
assert [r[0] for r in no_dimer] == [n_high]
strong = stable_ranges(dict(MODEL, dimer=MODEL["dimer"] + 0.1))[1]
strong_in = clip(strong, lo, hi)
strong_x = [r[2] for r in strong if r[0] == n_high][0]

# --- neglected effects
omega = energies - excess * mu_x
log_z = logsumexp(-omega / kT)
weights = np.exp(-omega / kT - log_z)
mix = (-kT * log_z - omega.min()) / AREA
assert mix < 0
modulus, strain = 300e9, A_SI / A_OX - 1      # rough biaxial modulus, Pa
vol = A_OX**3 / 4 * 1e-27
u_strain = modulus * strain**2 * vol / e
s_lo, s_hi = (w[0] for w in window(PHASES, G_OX + u_strain))
crit_strain = np.sqrt((hi - lo) * e / (modulus * vol))
wl, wh = window(PHASES, G_OX + modulus * crit_strain**2 * vol / e)
assert abs(wl[0] - wh[0]) < 1e-9
log_po2 = 2 * mu_x / kT / np.log(10) + np.log10(bar / torr)
G_H2O, G_SIO = -2.0, -1.9                     # rough gas values at 1000 K
ratio = np.exp((mu_x - G_H2O) / kT)
p_sio = np.exp((mu_x - G_SIO) / kT) * bar / torr
over, d_gamma, v_sil = 0.05, 3.0, 0.066       # eV, eV/nm^2, nm^3
drive = -(PHASES["HfSiO4"][3] - G_OX - 2 * (hi + over))
t_crit = d_gamma * v_sil / drive
g_wrong = G_OX + 0.01
drift = (film_energy(FULL, 12) - film_energy(FULL, 2)
         - 40 * g_wrong) / AREA
to_si = e * 1e18

print(f"T = {T:.0f} K, kT = {kT:.4f} eV, cell area = {AREA:.4f} nm^2")
print(f"lattice constants Si, HfO2 (rough) = {A_SI}, {A_OX} nm")
print("bond model, eV:", ", ".join(f"{a} {b}" for a, b in MODEL.items()))
print(f"HfO2 formation free energy = {G_OX:.2f} eV")
print("others, eV:", ", ".join(f"{a} {p[3]}" for a, p in PHASES.items()))
print(f"back surface = {BACK:.2f} eV/cell")
print(f"occupations = {len(CONFIGS)}, symmetry classes = {len(orbits)}")
for m in range(9):
    print(f"O atoms {m}: classes {orbit_count[m]}, excess n {m-4:+d}, "
          f"lowest F = {best[m-4]:.2f} eV/cell")
print("stable ranges of mu before excluding phases:")
for n, f, a, b in ranges:
    print(f"  O atoms {n+4}: {a:.3f} to {b:.3f} eV")
wide = window({s: PHASES[s] for s in ("Si", "Hf", "O2")}, G_OX)
print(f"window, only Hf and O2 excluded: {wide[0][0]:.2f} to "
      f"{abs(wide[1][0]):.2f} eV")
print("  terminations there (O atoms):",
      [r[0] + 4 for r in clip(ranges, wide[0][0], wide[1][0])])
print(f"full window: {lo:.3f} eV ({lo_name}) to {hi:.3f} eV ({hi_name})")
print(f"SiO2 alone would bound mu at {PHASES['SiO2'][3]/2:.2f} eV")
for n, f, a, b in inside:
    print(f"  O atoms {n+4}: {a:.3f} to {b:.3f} eV, gamma "
          f"{(f-n*a)/AREA:.3f} to {(f-n*b)/AREA:.3f} eV/nm^2")
g_x = omega.min() / AREA
print(f"crossing mu = {mu_x:.3f} eV, gamma = {g_x:.3f} eV/nm^2 "
      f"= {g_x*to_si:.3f} J/m^2")
for extra, mu, name, x in closed:
    print(f"closed cell, O excess {extra:.0f}: mu = {mu:.3f} eV, "
          f"precipitate {name}, {x:.2f} formula units")
print("without dimers, O atoms in window:", [r[0] + 4 for r in no_dimer])
print(f"dimer energy +0.1 eV: crossing {strong_x:.3f} eV, O atoms in "
      f"window {[r[0] + 4 for r in strong_in]}")
print(f"window closes if HfSi2 free energy falls to {closing:.2f} eV")
print(f"g wrong by +0.01 eV: gamma drifts {drift:.3f} eV/nm^2 "
      f"over {10*A_OX/2:.2f} nm of film")
print(f"thermal mixing at crossing: gamma change {mix:.3f} eV/nm^2")
print("  probabilities of 8, 7, 6 O atoms:",
      ", ".join(f"{weights[excess == m-4].sum():.3f}" for m in (8, 7, 6)))
print(f"biaxial modulus (rough) = {modulus/1e9:.0f} GPa, "
      f"mismatch strain = {100*strain:.2f} %")
print(f"coherent strain energy = {u_strain:.3f} eV per HfO2")
print(f"strained bounds: lower {s_lo:.3f} eV, upper {s_hi:.3f} eV")
print(f"strain that closes the window = {100*crit_strain:.2f} %")
print(f"log10 of O2 pressure in Torr at crossing = {log_po2:.1f}")
print(f"rough gas free energies: H2O {G_H2O}, SiO {G_SIO} eV")
print(f"H2O/H2 ratio at crossing = {ratio:.1e}")
print(f"SiO vapour pressure at crossing = {p_sio:.1e} Torr")
print(f"silicate: mu {over} eV above bound, drive {drive:.2f} eV/unit,")
print(f"  cost {d_gamma} eV/nm^2, volume {v_sil} nm^3/unit: "
      f"critical thickness {t_crit:.2f} nm")
print("all tests passed")
```

It prints:

```
T = 1000 K, kT = 0.0862 eV, cell area = 0.5897 nm^2
lattice constants Si, HfO2 (rough) = 0.543, 0.51 nm
bond model, eV: hfo 1.4, oo 0.2, sio_bridge 1.9, sio_other 1.0, cut 1.2, dimer 1.6, align 0.05, pair 0.5
HfO2 formation free energy = -10.00 eV
others, eV: Si 0.0, Hf 0.0, O2 0.0, SiO2 -7.6, HfSiO4 -17.8, HfSi2 -1.8, HfSi -1.5
back surface = 8.80 eV/cell
occupations = 256, symmetry classes = 49
O atoms 0: classes 1, excess n -4, lowest F = 28.50 eV/cell
O atoms 1: classes 2, excess n -3, lowest F = 21.60 eV/cell
O atoms 2: classes 7, excess n -2, lowest F = 14.70 eV/cell
O atoms 3: classes 8, excess n -1, lowest F = 10.00 eV/cell
O atoms 4: classes 13, excess n +0, lowest F = 5.20 eV/cell
O atoms 5: classes 8, excess n +1, lowest F = 0.60 eV/cell
O atoms 6: classes 7, excess n +2, lowest F = -4.10 eV/cell
O atoms 7: classes 2, excess n +3, lowest F = -8.00 eV/cell
O atoms 8: classes 1, excess n +4, lowest F = -12.00 eV/cell
stable ranges of mu before excluding phases:
  O atoms 0: -inf to -6.900 eV
  O atoms 2: -6.900 to -4.750 eV
  O atoms 4: -4.750 to -4.650 eV
  O atoms 6: -4.650 to -3.950 eV
  O atoms 8: -3.950 to inf eV
window, only Hf and O2 excluded: -5.00 to 0.00 eV
  terminations there (O atoms): [2, 4, 6, 8]
full window: -4.100 eV (HfSi2) to -3.900 eV (HfSiO4)
SiO2 alone would bound mu at -3.80 eV
  O atoms 6: -4.100 to -3.950 eV, gamma 6.953 to 6.444 eV/nm^2
  O atoms 8: -3.950 to -3.900 eV, gamma 6.444 to 6.105 eV/nm^2
crossing mu = -3.950 eV, gamma = 6.444 eV/nm^2 = 1.032 J/m^2
closed cell, O excess 1: mu = -4.100 eV, precipitate HfSi2, 0.50 formula units
closed cell, O excess 3: mu = -3.950 eV, precipitate none, 0.00 formula units
closed cell, O excess 5: mu = -3.900 eV, precipitate HfSiO4, 0.50 formula units
without dimers, O atoms in window: [8]
dimer energy +0.1 eV: crossing -3.850 eV, O atoms in window [6]
window closes if HfSi2 free energy falls to -2.20 eV
g wrong by +0.01 eV: gamma drifts -0.678 eV/nm^2 over 2.55 nm of film
thermal mixing at crossing: gamma change -0.261 eV/nm^2
  probabilities of 8, 7, 6 O atoms: 0.168, 0.388, 0.444
biaxial modulus (rough) = 300 GPa, mismatch strain = 6.47 %
coherent strain energy = 0.260 eV per HfO2
strained bounds: lower -3.970 eV, upper -4.030 eV
strain that closes the window = 5.68 %
log10 of O2 pressure in Torr at crossing = -36.9
rough gas free energies: H2O -2.0, SiO -1.9 eV
H2O/H2 ratio at crossing = 1.5e-10
SiO vapour pressure at crossing = 3.5e-08 Torr
silicate: mu 0.05 eV above bound, drive 0.10 eV/unit,
  cost 3.0 eV/nm^2, volume 0.066 nm^3/unit: critical thickness 1.98 nm
all tests passed
```
